# Elastic constants of cubic and hexagonal crystals by point-group averaging: test program

```python
"""Elastic tensor: 81 -> 36 -> 21 -> 3 (cubic), 5 (hexagonal) by group averaging.
Tests: character formula vs traces of explicit 81x81 matrices; counts vs projector
rank and vs null space of generator constraints; closed averaging formulas vs explicit
group sums; symmetries emerging from a numerically differentiated lattice energy."""
import itertools
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.optimize import fsolve
from scipy.spatial.transform import Rotation

GPA = pc["Hartree energy"][0] / pc["Bohr radius"][0] ** 3 / 1e9
rng = np.random.default_rng(1)
I3, I81 = np.eye(3), np.eye(81)
VO = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
D = lambda R: np.kron(np.kron(R, R), np.kron(R, R))
rz = lambda t: Rotation.from_rotvec([0, 0, t]).as_matrix()
perm = lambda s: I81.reshape(3, 3, 3, 3, 81).transpose(s + (4,)).reshape(81, 81)
chi = lambda t: 5 + 6*np.cos(t) + 6*np.cos(2*t) + 2*np.cos(3*t) + 2*np.cos(4*t)
minor = [(0, 1, 2, 3), (1, 0, 2, 3), (0, 1, 3, 2), (1, 0, 3, 2)]
major = [(2, 3, 0, 1), (3, 2, 0, 1), (2, 3, 1, 0), (3, 2, 1, 0)]
Smin = sum(map(perm, minor)) / 4
S = sum(map(perm, minor + major)) / 8
rank = np.linalg.matrix_rank
assert (rank(Smin), rank(S)) == (36, 21) and np.allclose(S @ S, S)
print(f"components: all 81, minor symmetries {rank(Smin)}, plus major {rank(S)}")

# character formula: random axis and angle, proper and improper
for _ in range(20):
    rot = Rotation.from_rotvec(rng.normal(size=3))
    for sgn in (1, -1):
        assert abs(np.trace(S @ D(sgn * rot.as_matrix())) - chi(rot.magnitude())) < 1e-10
th = 2 * np.pi * np.arange(16) / 16
tr = np.array([np.trace(S @ D(rz(t))) for t in th])
mult = [np.mean(tr * np.cos(m * th)) for m in range(7)]
assert np.allclose(mult, [5, 3, 3, 1, 1, 0, 0], atol=1e-10)
print("multiplicity of m = 0..6:", [int(round(x)) for x in mult])
print("chi at 0,180,120,90,60 deg:", [int(round(chi(np.radians(a)))) for a in (0, 180, 120, 90, 60)])

def closure(gens):
    key = lambda R: tuple(np.round(R, 8).ravel())
    els, todo = {key(I3): I3}, [I3]
    while todo:
        a = todo.pop()
        for g in gens:
            b = g @ a
            if key(b) not in els:
                els[key(b)] = b
                todo.append(b)
    return list(els.values())

def angle(R):  # rotation angle of the proper partner
    return np.arccos(np.clip((np.trace(R * np.linalg.det(R)) - 1) / 2, -1, 1))

c2x, c3d = np.diag([1., -1, -1]), np.roll(I3, 1, axis=0)
c2, c3, c4, c6 = (rz(2 * np.pi / n) for n in (2, 3, 4, 6))
groups = {"C1": ([I3], 1, 21), "C2": ([c2], 2, 13), "D2": ([c2, c2x], 4, 9),
          "C3": ([c3], 3, 7), "D3": ([c3, c2x], 6, 6), "C4": ([c4], 4, 7), "D4": ([c4, c2x], 8, 6),
          "T": ([c2, c3d], 12, 3), "Th": ([c2, c3d, -I3], 24, 3), "O": ([c4, c3d], 24, 3),
          "Td": ([-c4, c3d], 24, 3), "Oh": ([c4, c3d, -I3], 48, 3),
          "C6": ([c6], 6, 5), "C3h": ([-c6], 6, 5), "C6h": ([c6, -I3], 12, 5),
          "D6": ([c6, c2x], 12, 5), "C6v": ([c6, -c2x], 12, 5), "D3h": ([-c6, c2x], 12, 5),
          "D6h": ([c6, c2x, -I3], 24, 5)}
P = {}
for name, (gens, order, count) in groups.items():
    G = closure(gens)
    P[name] = S @ sum(map(D, G)) / len(G)
    total = sum(chi(angle(R)) for R in G)
    null = 81 - rank(np.vstack([S - I81] + [D(g) - I81 for g in gens]), tol=1e-8)
    assert len(G) == order and abs(total / order - count) < 1e-6
    assert rank(P[name], tol=1e-8) == count == null
    assert np.allclose(P[name] @ P[name], P[name]) and np.allclose(P[name], P[name].T)
    print(f"group {name:3s} order {order:2d}  sum chi {total:5.0f}  constants {count}")

def tensor(M):
    C = np.zeros((3, 3, 3, 3))
    for (a, (i, j)), (b, (k, l)) in itertools.product(enumerate(VO), repeat=2):
        C[i, j, k, l] = C[j, i, k, l] = C[i, j, l, k] = C[j, i, l, k] = M[a, b]
    return C.ravel()

voigt = lambda C: np.array([[C.reshape(3, 3, 3, 3)[a + b] for b in VO] for a in VO])

def form(c11, c12, c13, c33, c44, c66):
    M = np.diag([c11, c11, c33, c44, c44, c66])
    M[0, 1] = M[1, 0] = c12
    M[0, 2] = M[2, 0] = M[1, 2] = M[2, 1] = c13
    return M

def cubic_avg(M):
    a, b = (M[0, 0] + M[1, 1] + M[2, 2]) / 3, (M[0, 1] + M[0, 2] + M[1, 2]) / 3
    c = (M[3, 3] + M[4, 4] + M[5, 5]) / 3
    return form(a, b, b, a, c, c)

def hex_avg(M):
    s = M[0, 0] + M[1, 1]
    a, b = 3*s/8 + M[0, 1]/4 + M[5, 5]/2, s/8 + 3*M[0, 1]/4 - M[5, 5]/2
    return form(a, b, (M[0, 2] + M[1, 2])/2, M[2, 2], (M[3, 3] + M[4, 4])/2, (a - b)/2)

for a, b in itertools.combinations_with_replacement(range(6), 2):  # 21 basis tensors
    M = np.zeros((6, 6)); M[a, b] = M[b, a] = 1.0
    for names, f in ((("T", "Th", "O", "Td", "Oh"), cubic_avg),
                     (("C6", "C3h", "C6h", "D6", "C6v", "D3h", "D6h"), hex_avg)):
        for n in names:
            assert np.allclose(voigt(P[n] @ tensor(M)), f(M), atol=1e-12)
for n in (5, 7, 12):  # any axis of order >= 5 gives the same projector
    assert np.allclose(S @ sum(D(rz(2*np.pi*k/n)) for k in range(n)) / n, P["C6"], atol=1e-12)
assert np.allclose(D(rz(0.37)) @ P["C6"], P["C6"]) and not np.allclose(P["C4"], P["C6"])
t6 = np.pi * np.arange(6) / 3
m4, m22 = np.mean(np.cos(t6)**4), np.mean((np.cos(t6) * np.sin(t6))**2)
assert abs(m4 - 3/8) < 1e-14 and abs(m22 - 1/8) < 1e-14
print(f"six-angle averages: <cos^4> = {m4:.4f}, <cos^2 sin^2> = {m22:.4f}")

def show(label, M):
    print(label, "C11 %.4f C12 %.4f C13 %.4f C33 %.4f C44 %.4f C66 %.4f"
          % tuple(M[i, j] for i, j in ((0, 0), (0, 1), (0, 2), (2, 2), (3, 3), (5, 5))))

# Example A
print(f"1 Ha/bohr^3 = {GPA:.1f} GPa; all C below in 1e-3 Ha/bohr^3")
U = np.array([[3.95, 1.35, 1.40, 0.03, -0.02, 0.04], [0, 3.85, 1.36, -0.01, 0.02, -0.03],
              [0, 0, 1.75, 0.02, 0.01, -0.02], [0, 0, 0, 0.70, 0.02, 0.01],
              [0, 0, 0, 0, 0.66, -0.02], [0, 0, 0, 0, 0, 1.30]])
raw = U + np.triu(U, 1).T
print("A: chosen raw Voigt matrix")
for row in raw:
    print("  " + " ".join(f"{x:6.2f}" for x in row))
bulk = lambda M: M[:3, :3].sum() / 9
print(f"A: raw Frobenius norm {np.linalg.norm(tensor(raw)):.4f}, K = {bulk(raw):.4f}")
for n, f in (("D6", hex_avg), ("O", cubic_avg)):
    av = voigt(P[n] @ tensor(raw))
    assert np.allclose(av, f(raw), atol=1e-12) and abs(bulk(av) - bulk(raw)) < 1e-12
    show(f"A {n} avg:", av)
    res = np.linalg.norm(tensor(raw - av)) / np.linalg.norm(tensor(raw))
    print(f"A {n} avg: relative residual {res:.4f}, K = {bulk(av):.4f}")
show("A D6 avg in GPa:", hex_avg(raw) * 1e-3 * GPA)

# Example B: second-moment lattice energy, x = (nine u_ij, sublattice shift w)
A, xi, p, q, r0, cut = 0.002, 0.024, 10.0, 3.0, 5.7, 1.8
print(f"B: A {A} Ha, xi {xi} Ha, p {p}, q {q}, r0 {r0} bohr, list cutoff {cut} r0")

def neighbours(cell, basis):
    T = np.array(list(itertools.product(range(-4, 5), repeat=3)), float)
    bonds = []
    for i, bi in enumerate(basis):
        R = np.vstack([(T + bj - bi) @ cell for bj in basis])
        s = np.repeat([float(j - i) for j in range(len(basis))], len(T))
        d = np.linalg.norm(R, axis=1)
        keep = (d > 1e-6) & (d < cut * r0)
        bonds.append((R[keep], s[keep]))
    return bonds

def energy(x, bonds):
    F, E = I3 + x[:9].reshape(3, 3), 0.0
    for R, s in bonds:
        v = (R + s[:, None] * x[9:]) @ F.T
        t = np.sqrt((v * v).sum(1)) / r0 - 1
        E = E + A * np.exp(-p * t).sum() - np.sqrt((xi**2 * np.exp(-2 * q * t)).sum())
    return E

grad = lambda x, b: np.array([energy(x + 1e-30j * e, b).imag / 1e-30 for e in np.eye(12)])

def hessian(b, h=1e-4):  # unsymmetrized difference of the complex-step gradient
    return np.array([(grad(h * e, b) - grad(-h * e, b)) / (2 * h) for e in np.eye(12)]).T

def relax(cell, basis):
    b = neighbours(cell, basis)
    xs = lambda s: np.r_[np.diag([s[0] - 1, s[0] - 1, s[1] - 1]).ravel(), 0, 0, 0]
    s = fsolve(lambda s: grad(xs(s), b)[[0, 8]], [1.0, 1.0], xtol=1e-12)
    sc = np.array([s[0], s[0], s[1]])
    b = [(R * sc, sg) for R, sg in b]
    V = abs(np.linalg.det(cell * sc))
    assert np.abs(grad(np.zeros(12), b)).max() / V < 1e-10
    return b, V, s

TOL = 1e-5  # relative; central-difference truncation error is a few 1e-7
def check(C, n, f):
    c = C.ravel()
    dev = max(np.abs(c - P[n] @ c).max(), np.abs(c - tensor(f(voigt(c)))).max()) / np.abs(c).max()
    assert dev < TOL
    return dev

fcc = r0 / np.sqrt(2) * (np.ones((3, 3)) - I3)
bf, Vf, sf = relax(fcc, [np.zeros(3)])
Cf = hessian(bf)[:9, :9] / Vf
print(f"B fcc: {len(bf[0][0])} neighbours, a = {np.sqrt(2)*r0*sf[0]:.4f} bohr, V/atom = {Vf:.3f} bohr^3")
show("B fcc:", voigt(Cf) * 1e3)
print(f"B fcc: max relative deviation from cubic form {check(Cf, 'Oh', cubic_avg):.0e}")
hcp = r0 * np.array([[1, 0, 0], [-0.5, np.sqrt(3)/2, 0], [0, 0, np.sqrt(8/3)]])
bh, Vh, sh = relax(hcp, [np.zeros(3), np.array([1/3, 2/3, 1/2])])
H = hessian(bh) / Vh
assert np.linalg.eigvalsh(H[9:, 9:]).min() > 0
print(f"B hcp: {len(bh[0][0])} neighbours, a = {r0*sh[0]:.4f} bohr, "
      f"c/a = {np.sqrt(8/3)*sh[1]/sh[0]:.4f}, V/atom = {Vh/2:.3f} bohr^3")
for lab, C in (("clamped", H[:9, :9]),
               ("relaxed", H[:9, :9] - H[:9, 9:] @ np.linalg.solve(H[9:, 9:], H[9:, :9]))):
    M = voigt(C) * 1e3
    show(f"B hcp {lab}:", M)
    print(f"B hcp {lab}: (C11-C12)/2 = {(M[0,0]-M[0,1])/2:.4f}, "
          f"deviation {check(C, 'D6h', hex_avg):.0e}")
# stressed reference: A_ijkl = C_ijkl + delta_ik sigma_jl
bs, Vs = [(0.98 * R, s) for R, s in bf], Vf * 0.98**3
sig = grad(np.zeros(12), bs)[:9].reshape(3, 3) / Vs
As = (hessian(bs)[:9, :9] / Vs).reshape(3, 3, 3, 3)
check(As - np.einsum("ik,jl->ijkl", I3, sig), "Oh", cubic_avg)
gap = As[0, 1, 0, 1] - As[0, 1, 1, 0]
assert abs(gap - sig[1, 1]) < TOL * np.abs(As).max() and abs(gap) > 1e-2 * np.abs(As).max()
print(f"B fcc x0.98: sigma_22 = {sig[1,1]*1e3:.4f}, A1212 = {As[0,1,0,1]*1e3:.4f}, "
      f"A1221 = {As[0,1,1,0]*1e3:.4f}, difference = {gap*1e3:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
components: all 81, minor symmetries 36, plus major 21
multiplicity of m = 0..6: [5, 3, 3, 1, 1, 0, 0]
chi at 0,180,120,90,60 deg: [21, 5, 0, 1, 2]
group C1  order  1  sum chi    21  constants 21
group C2  order  2  sum chi    26  constants 13
group D2  order  4  sum chi    36  constants 9
group C3  order  3  sum chi    21  constants 7
group D3  order  6  sum chi    36  constants 6
group C4  order  4  sum chi    28  constants 7
group D4  order  8  sum chi    48  constants 6
group T   order 12  sum chi    36  constants 3
group Th  order 24  sum chi    72  constants 3
group O   order 24  sum chi    72  constants 3
group Td  order 24  sum chi    72  constants 3
group Oh  order 48  sum chi   144  constants 3
group C6  order  6  sum chi    30  constants 5
group C3h order  6  sum chi    30  constants 5
group C6h order 12  sum chi    60  constants 5
group D6  order 12  sum chi    60  constants 5
group C6v order 12  sum chi    60  constants 5
group D3h order 12  sum chi    60  constants 5
group D6h order 24  sum chi   120  constants 5
six-angle averages: <cos^4> = 0.3750, <cos^2 sin^2> = 0.1250
1 Ha/bohr^3 = 29421.0 GPa; all C below in 1e-3 Ha/bohr^3
A: chosen raw Voigt matrix
    3.95   1.35   1.40   0.03  -0.02   0.04
    1.35   3.85   1.36  -0.01   0.02  -0.03
    1.40   1.36   1.75   0.02   0.01  -0.02
    0.03  -0.01   0.02   0.70   0.02   0.01
   -0.02   0.02   0.01   0.02   0.66  -0.02
    0.04  -0.03  -0.02   0.01  -0.02   1.30
A: raw Frobenius norm 7.4325, K = 1.9744
A D6 avg: C11 3.9125 C12 1.3375 C13 1.3800 C33 1.7500 C44 0.6800 C66 1.2875
A D6 avg: relative residual 0.0266, K = 1.9744
A O avg: C11 3.1833 C12 1.3700 C13 1.3700 C33 3.1833 C44 0.8867 C66 0.8867
A O avg: relative residual 0.2739, K = 1.9744
A D6 avg in GPa: C11 115.1097 C12 39.3506 C13 40.6010 C33 51.4868 C44 20.0063 C66 37.8796
B: A 0.002 Ha, xi 0.024 Ha, p 10.0, q 3.0, r0 5.7 bohr, list cutoff 1.8 r0
B fcc: 42 neighbours, a = 7.9554 bohr, V/atom = 125.872 bohr^3
B fcc: C11 1.9591 C12 1.4734 C13 1.4734 C33 1.9591 C44 0.7328 C66 0.7328
B fcc: max relative deviation from cubic form 2e-08
B hcp: 38 neighbours, a = 5.6204 bohr, c/a = 1.6396, V/atom = 126.047 bohr^3
B hcp clamped: C11 2.4561 C12 1.3134 C13 1.1316 C33 2.6071 C44 0.3997 C66 0.5713
B hcp clamped: (C11-C12)/2 = 0.5713, deviation 8e-08
B hcp relaxed: C11 2.3291 C12 1.4404 C13 1.1316 C33 2.6071 C44 0.3997 C66 0.4443
B hcp relaxed: (C11-C12)/2 = 0.4443, deviation 8e-08
B fcc x0.98: sigma_22 = -0.1165, A1212 = 0.9868, A1221 = 1.1033, difference = -0.1165
ALL CHECKS PASSED
```
